Four-wave mixing at negative delay from a homogeneous exciton with local field

**1. The simplest case: two short pulses and no local field**

Take a two-level exciton with occupation n and polarization p, defined as the optical coherence in a frame rotating at the laser frequency. The laser sits on the resonance. With Ω = dE/ħ, where d is the transition dipole and E the positive-frequency part of the field, the Bloch equations are

dp/dt = −γp + iΩ(1 − 2n)

dn/dt = −Γn + i(Ωp* − Ω*p)

Here γ = 1/T2 and Γ = 1/T1. All excitons have the same frequency, so the line is homogeneous.

Two pulses with wave vectors k1 and k2 arrive at t1 and t2. Their areas are θj = ∫Ωj dt, and each θj carries the factor exp(i kj·r). The delay is τ = t2 − t1, so τ > 0 means that pulse 1 comes first. The detector looks along 2k2 − k1. The signal amplitude must therefore contain θ2 twice and θ1* once, which makes it third order in the fields at lowest order.

Let the pulses be much shorter than T2, and take τ > 0. Pulse 1 leaves p1 = iθ1 exp(−γ(t − t1)). When pulse 2 arrives, this has become

p1 = iθ1 e^(−γτ)

Let F(t) be the fraction of the area of pulse 2 delivered up to time t, so that Ω2 = θ2 dF/dt. During the pulse, decay can be ignored. The part of n varying as exp(i(k2 − k1)·r), called the grating n21, obeys dn21/dt = iΩ2p1*, hence

n21 = iθ2 p1* F

The same pulse then scatters off the grating it is writing, through the term −2iΩ2n21:

p3 = −2i · iθ2² p1* ∫F dF = 2θ2² p1* · ½ = θ2² p1*

The factor ½ appears because the grating grows from zero to its full value while the pulse passes. With p1* = −iθ1* e^(−γτ),

p3 = −iθ2²θ1* e^(−γτ) just after pulse 2.

A limit that needs no expansion confirms the factor. Choose the phase of pulse 2 so that Ω is real, and write p = x + iy and w = 1 − 2n. Without decay, x is constant, dy/dt = Ωw and dw/dt = −4Ωy. The pair (2y, w) rotates through the angle 2θ2, so the old y returns as y cos 2θ2. The old polarization therefore becomes

x + iy cos 2θ2 = p cos²θ2 + p* sin²θ2

The coefficient of p* is sin²θ2, which tends to θ2² for a weak pulse, as found above. (In this convention full inversion needs θ = π/2.)

After pulse 2 the amplitude decays as e^(−γt), with t counted from the later pulse. For a thin sample the emitted field is proportional to p3, and the time-integrated signal is

S = ∫|p3|² dt = |θ1|²|θ2|⁴ e^(−2γτ)/(2γ)

It falls with the time constant 1/(2γ) = T2/2.

Now reverse the order. Pulse 2 comes first and leaves p2. Pulse 1 then writes a grating from p2 and Ω1*. To send light along 2k2 − k1, something carrying k2 must still scatter off that grating, but pulse 2 has gone. In this model the signal at τ < 0 is zero.

**2. Adding the local field**

The polarization of pulse 2 has not gone, however. If excitons are also driven by the polarization around them, p2 can do the scattering that the pulse can no longer do. In mean field, replace Ω by

W = Ω + vp

with v real and ħv the local-field energy. The bare resonance is detuned by δ from the laser:

dp/dt = −(γ + iδ)p + i(1 − 2n)(Ω + vp)

dn/dt = −Γn + i(Wp* − W*p)

The local part of the population source is i(vpp* − vp*p) = 0. A real local field moves no population, and the grating equation is unchanged.

In the polarization equation the local part is ivp − 2ivnp. The first piece is linear and shifts the line. Tuning the laser to the shifted line means δ = v, and then −iδp + ivp = 0. What remains is

dp/dt = −γp + iΩ(1 − 2n) − 2ivnp

The last term says that an occupation n raises the transition frequency by 2vn. A grating in n is thus a grating of frequency shifts, and any polarization living in it is diffracted. As v → 0 the equations of section 1 return.

Two third-order sources now feed the direction 2k2 − k1:

−2iΩ2n21 (phase-space filling)

−2ivn21p2 (local field)

The first needs the field of pulse 2, the second its polarization.

**3. Negative delay**

Let pulse 2 arrive first and pulse 1 arrive at t = 0, a time |τ| later. Then

p2 = iθ2 e^(−γ(t+|τ|))

Pulse 1 writes the grating through −iΩ1*p2:

n21 = −iθ1* · iθ2 e^(−γ|τ|) e^(−Γt) = θ2θ1* e^(−γ|τ|) e^(−Γt)

Filling contributes nothing, because Ω2 = 0. The local-field source is

−2ivn21p2 = −2iv · i θ2²θ1* e^(−2γ|τ|) e^(−(γ+Γ)t) = 2vθ2²θ1* e^(−2γ|τ|) e^(−(γ+Γ)t)

To solve dp3/dt = −γp3 + source, write p3 = e^(−γt)q. Then dq/dt is the source times e^(γt), which leaves e^(−Γt) to be integrated from 0 to t. With

x(t) = (1 − e^(−Γt))/Γ

the result is

p3 = 2vθ2²θ1* e^(−2γ|τ|) e^(−γt) x(t)

The delay enters twice. One factor e^(−γ|τ|) is the coherence left for writing the grating; the other is the coherence left for scattering off it. The intensity therefore varies as e^(−4γ|τ|), and as τ increases towards zero the signal rises with the time constant 1/(4γ) = T2/4.

This emission is not prompt. It starts from zero and peaks where the derivative of e^(−γt)(1 − e^(−Γt)) vanishes:

−γ + (γ + Γ)e^(−Γt) = 0, so t = ln(1 + Γ/γ)/Γ

For a long-lived grating, Γ → 0, x becomes t and the peak lies at t = 1/γ = T2 after the later pulse.

**4. Positive delay**

Now pulse 1 is first and pulse 2 arrives at t = 0. Section 1 gives the grating after pulse 2,

n21 = iθ2 · (−iθ1*) e^(−γτ) e^(−Γt) = θ2θ1* e^(−γτ) e^(−Γt)

which has the same strength as before. But p2 is fresh: p2 = iθ2 e^(−γt), with no delay factor. The local source integrates as in section 3, and the filling term adds its prompt amplitude:

p3 = θ2²θ1* e^(−γτ) e^(−γt) [−i + 2vx(t)]

For real v the bracket has squared modulus 1 + 4v²x². The two mechanisms are a quarter cycle apart and do not interfere. The delay dependence of the intensity is e^(−2γτ), so the decay time stays T2/2 with or without the local field.

The two time constants follow from counting. At τ > 0 the first pulse leaves p1, which enters the signal once. At τ < 0 it leaves p2, which enters twice. Each entry costs e^(−γ|τ|) in amplitude. The count does not use the pulse shape, provided that the pulses do not overlap.

**5. Integrating over time**

The local part needs J = ∫ e^(−2γt) x² dt from 0 to infinity. With a = 2γ, expanding the square gives

J = (1/Γ²)[1/a − 2/(a+Γ) + 1/(a+2Γ)]

Over the common denominator a(a+Γ)(a+2Γ) the numerator is

(a² + 3aΓ + 2Γ²) − (2a² + 4aΓ) + (a² + aΓ) = 2Γ²

so that

J = 2/[a(a+Γ)(a+2Γ)] = 1/[2γ(2γ+Γ)(γ+Γ)]

The signals are

S(τ>0) = |θ1|²|θ2|⁴ e^(−2τ/T2) [1/(2γ) + 4v²J]

S(τ<0) = |θ1|²|θ2|⁴ e^(−4|τ|/T2) 4v²J

For Γ → 0, J = 1/(4γ³), which agrees with the direct integral of t²e^(−2γt). In the opposite limit, where dephasing comes from population decay alone, Γ = 2γ and J = 1/(24γ³). The population lifetime changes the strength of the signal but neither time constant.

The ratio of the local part to the filling part is

R = 4v²J · 2γ = 4v²/[(2γ+Γ)(γ+Γ)]

and the short-pulse signal jumps at zero delay by S(0−)/S(0+) = R/(1+R). For v ≪ γ the negative side is a small foot. For v ≫ γ the two sides nearly meet, and the trace is an asymmetric peak whose rise is twice as fast as its decay.

**6. Numbers for a quantum-well exciton**

Take a line at 800 nm (1.550 eV) with T2 = 4 ps, T1 = 20 ps and ħv = 1 meV. Then γ = 0.25 /ps, Γ = 0.05 /ps and v = 1.519 /ps. The integral is

J = 1/(0.50 · 0.55 · 0.30) = 12.12 ps³

This gives 4v²J = 111.9 ps, against 1/(2γ) = 2.0 ps for filling. Hence R = 56 and S(0−)/S(0+) = 0.982. The local field supplies nearly the whole signal at positive delay and all of it at negative delay. At negative delay the emission peaks ln(1.2)/0.05 = 3.65 ps after the later pulse.

In units where |θ1|²|θ2|⁴ = 1, the signal at +2 ps is e^(−1)(2.0 + 111.9) = 41.9 ps, and at −2 ps it is e^(−2) · 111.9 = 15.1 ps.

To see what real pulse lengths do, I integrated the full nonlinear equations of section 2 with a Runge–Kutta method for Gaussian pulses of 0.3 ps (intensity full width at half maximum) and area 10⁻³. Repeating the run for six phases φ1 of pulse 1 and keeping the part that varies as e^(−iφ1) selects the direction 2k2 − k1.

delay (ps): finite pulses, short-pulse formula (both in ps)
−3: 5.63, 5.57
−1: 41.6, 41.2
+1: 65.4, 69.1
+2: 39.7, 41.9
+6: 5.37, 5.67

Between −3 and −1.5 ps the computed rise time is 1.000 ps, and between 2 and 6 ps the decay time is 2.000 ps. These are T2/4 and T2/2. The jump at zero delay is smoothed: on a delay grid of 0.1 ps the maximum, 94.9 ps, lies at +0.1 ps.

The strength on the positive side is 5% below the short-pulse formula, while the negative side is within 1%. The difference can be traced. At τ > 0, both n21 and p2 build up during pulse 2, each in proportion to F, so the local source follows F². Compared with a sudden step, the integral of F² falls short by ∫F(1−F)dt. If two instants are drawn independently from the pulse profile, F(1−F) is the probability that the first lies before t and the second after it. The integral is therefore half their mean separation. For a field varying as exp(−t²/2σ²) this is σ/√π, and x is replaced by x − σ/√π. To first order the local part changes by the fraction

−2(σ/√π) ∫e^(−2γt)x dt / J = −2(σ/√π)(γ + Γ)

because ∫e^(−2γt)x dt = 1/[2γ(2γ+Γ)]. Here σ = 0.3/(2√ln 2) = 0.18 ps, which gives −2 · 0.102 · 0.30 = −6%. At τ < 0, p2 is complete before pulse 1 arrives. The source then follows F to the first power, and the first-order loss is absent. The remaining differences, +1.0% at negative delay and about +0.6% at positive delay, are of second order in pulse length: halving the pulse length divides both by four.

**7. Where the law bends**

*Density.* The derivation stops at third order. With an occupation of 10⁻³ per pulse the line shift 2ħvn is 0.002 meV, small against the homogeneous width 2ħγ = 0.33 meV. The same numerical solution at this occupation gives a signal 0.6% to 0.7% below the cubic law at −1.5 and +2 ps, and time constants that still round to 1.000 and 2.000 ps. If one exciton fills an area π(10 nm)², this occupation means about 3 × 10⁸ cm⁻².

*Static disorder.* Let the exciton frequencies have a Gaussian spread of standard deviation s, and let each frequency class feel its own local field. That coupling is a model choice; a local field shared by all classes would need a separate calculation. A class detuned by ω gives p2 an extra phase −ω(t+|τ|) at negative delay, and gives the grating −ω|τ|. The total is −ω(t+2|τ|), which cannot vanish at t > 0. At positive delay the grating contains p1* and carries +ωτ, while p2 carries −ωt, so the total −ω(t−τ) vanishes at t = τ: a photon echo. Averaging over the Gaussian multiplies the amplitudes by

exp(−s²(t+2|τ|)²/2) for τ < 0

exp(−s²(t−τ)²/2) for τ > 0

For ħs = 0.05 meV, I solved the full equations with short pulses for a set of detunings and averaged the polarization. The signal at −1.5 ps drops to 0.66 of its homogeneous value, and the rise time between −3 and −1.5 ps shortens from 1.00 to 0.83 ps. At +2 ps the signal keeps 0.90 of its value, and the decay time between 2 and 6 ps lengthens slightly, to 2.05 ps. The lengthening has the sign expected from the echo factor. For small s this factor lowers the local-field intensity by the fraction s²⟨(t−τ)²⟩, averaged with the weight e^(−2γt)x². The mean emission time under this weight is −d ln J/da = 1/a + 1/(a+Γ) + 1/(a+2Γ) = 5.5 ps, with a = 2γ. The rephasing time t = τ lies much closer to this mean at τ = 6 ps than at τ = 2 ps, so the signal at 6 ps loses less. The lengthening holds only for this window. Once τ passes the mean emission time the echo factor works the other way, and the decay time is 1.89 ps between 6 and 10 ps. Reading T2 as four times the rise time would give 3.3 ps, and as twice the decay time between 2 and 6 ps 4.1 ps. At low density, where third order holds, such a disagreement points to disorder, but it is not unique to it. A homogeneous line with the excitation-induced dephasing of the next paragraph (ħβ = 1 meV) and occupations of 10⁻³ from pulse 1 and 2 × 10⁻² from pulse 2 gives 3.7 ps and 4.0 ps.

*Excitation-induced dephasing.* Suppose occupation broadens the line instead of shifting it, through a term −βnp. Since −2iv − β = −i(2v − iβ), every 2v in p3 becomes 2v − iβ. At negative delay 4v² becomes 4v² + β², with the same rise time T2/4. With v = 0 and ħβ = 1 meV, the full equations again give 1.000 and 2.000 ps. A negative-delay signal with this rise time therefore does not identify a local field. At positive delay the bracket has squared modulus (1+βx)² + 4v²x², so the dephasing part does interfere with filling.

*Radiative self-field.* A single well also feels the field it radiates, which adds irp to W. It contributes −r to the linear decay, here counted within the fixed γ. It also drains population at the rate 2r|p|², because i(irpp* + irp*p) = −2r|p|². After both pulses the grating then obeys

dn21/dt = −Γn21 − 2rp2p1*

with p2p1* = θ2θ1* e^(−γ|τ|) e^(−2γt) for either order of arrival. Solving gives

n21 = θ2θ1* e^(−γ|τ|) {e^(−Γt) − 2r[e^(−Γt) − e^(−2γt)]/(2γ−Γ)}

For ħr = 0.03 meV, r = 0.046 /ps and 2r/(2γ−Γ) = 0.20, so up to a fifth of the late grating is lost. The full equations, which also contain the small scattering term 2rnp, give a signal 21% weaker at both −1.5 and +2 ps. The time constants do not move, because the delay still enters through the same powers of e^(−γ|τ|).

**8. Beside a real well**

The wavelength and the picosecond T2 are rough typical values for the heavy-hole exciton of a good GaAs quantum well at a few kelvin. The value ħv = 1 meV is a round effective parameter, not a measured one; it fixes the strength of the negative-delay signal but not its rise time. Real wells break the assumption of a single homogeneous line, and in the model of section 7 a spread of only 0.05 meV shortens the rise time by 17%. At a spread of 0.2 meV, a line about 0.5 meV wide, the signal at −1.5 ps falls to 3% of its homogeneous value and the rise time between −3 and −1.5 ps to 0.3 ps, so the T2/4 law needs an inhomogeneous width well below the homogeneous one. Temperature also moves it. If phonons broaden the line by roughly 5 µeV per kelvin, warming by 10 K takes its width from 0.33 to 0.38 meV. T2 then falls to 3.5 ps, the rise time to 0.87 ps and the decay time to 1.74 ps. The pulse spectrum is 6.1 meV wide (full width at half maximum). At 10 meV above the line, roughly where the light-hole exciton and the continuum begin, the pulse field is 2.4% of its peak. That is the driving amplitude, not the size of the resulting signal, which would need their strengths and couplings. Interactions with memory, such as two-exciton correlations, also lie outside a constant v, and their effect on the delay dependence is not estimated here.
